# Does shrinking an interconnect's cross-section lower its capacitance?: verification in Python

```python
# Result under test: if every length in the cross-section of long parallel wires
# (metal and dielectric) is multiplied by one factor, capacitance per unit
# length C' is unchanged; total capacitance then follows the wire length.
# Symbols: w width, s gap, t metal thickness, h distance to each grounded plane,
# k relative permittivity. Lengths are in nm; C' is in aF/um.
# Centre wire at 1 V, all other conductors at 0 V.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

EPS = const.epsilon_0 * 1e12          # F/m expressed in aF/um
TINY = 1e-7


def field_integral(cell_k, volts, step):
    """Integral of k |grad phi|^2; volts is nan at free nodes.
    Outer faces without a fixed potential are mirror planes."""
    ndim = volts.ndim
    index = np.arange(volts.size).reshape(volts.shape)
    first, second, weight = [], [], []
    for axis in range(ndim):
        g = cell_k
        for other in range(ndim):
            if other != axis:
                pad = [(0, 0)] * ndim
                pad[other] = (1, 1)
                g = np.pad(g, pad)
                n = g.shape[other]
                g = 0.5 * (np.take(g, np.arange(n - 1), other)
                           + np.take(g, np.arange(1, n), other))
        n = volts.shape[axis]
        first.append(np.take(index, np.arange(n - 1), axis).ravel())
        second.append(np.take(index, np.arange(1, n), axis).ravel())
        weight.append(g.ravel())
    i, j, g = map(np.concatenate, (first, second, weight))
    link = coo_matrix((g, (i, j)), shape=(volts.size, volts.size)).tocsr()
    link = link + link.T
    lap = (diags(np.asarray(link.sum(axis=1)).ravel()) - link).tocsr()
    v = volts.ravel().copy()
    free = np.isnan(v)
    v[free] = 0.0
    v[free] = spsolve(lap[free][:, free].tocsc(), -(lap @ v)[free],
                      permc_spec="MMD_AT_PLUS_A")
    return step ** (ndim - 2) * (v @ (lap @ v))


def section_grid(dims, step, k, cap=0.0, cap_k=1.0):
    """Half section: centre wire and two grounded neighbours."""
    w, s, t, h = dims
    pitch = w + s
    nx, ny = round(2 * pitch / step), round((2 * h + t) / step)
    x, y = np.arange(nx + 1) * step, np.arange(ny + 1) * step
    volts = np.full((nx + 1, ny + 1), np.nan)
    volts[:, 0] = volts[:, -1] = 0.0
    level = (y >= h - TINY) & (y <= h + t + TINY)
    for centre, value in ((0, 1.0), (pitch, 0.0), (2 * pitch, 0.0)):
        inside = np.abs(x - centre) <= w / 2 + TINY
        volts[np.ix_(inside, level)] = value
    cells = np.full((nx, ny), float(k))
    y_mid = (np.arange(ny) + 0.5) * step
    cells[:, (y_mid > h + t) & (y_mid < h + t + cap)] = cap_k
    return cells, volts


def grid_cap(dims, step, k, cap=0.0, cap_k=1.0):
    cells, volts = section_grid(dims, step, k, cap, cap_k)
    return 2 * EPS * field_integral(cells, volts, step)


def refined_cap(dims, k, cap=0.0, cap_k=1.0):
    """Two meshes; right-angle metal corners in a uniform dielectric give
    error ~ step^(4/3); with a cap this exponent is only approximate."""
    coarse = grid_cap(dims, 0.5, k, cap, cap_k)
    fine = grid_cap(dims, 0.25, k, cap, cap_k)
    return fine + (fine - coarse) / (2 ** (4 / 3) - 1)


def boundary_charges(dims, k, n=24):
    """Charges on five wires from surface charge and the Green function
    between two grounded planes; wire number 2 is the centre wire."""
    w, s, t, h = dims
    height = 2 * h + t
    u = (1 - np.cos(np.pi * np.arange(n + 1) / n))[:, None] / 2
    start, end = [], []
    for m in range(-2, 3):
        a, b = m * (w + s) - w / 2, m * (w + s) + w / 2
        corner = np.array([(a, h), (b, h), (b, h + t), (a, h + t)], float)
        for q in range(4):
            pts = corner[q] + u * (corner[(q + 1) % 4] - corner[q])
            start.append(pts[:-1])
            end.append(pts[1:])
    start, end = np.concatenate(start), np.concatenate(end)
    mid = (start + end) / 2
    length = np.linalg.norm(end - start, axis=1)
    tangent = (end - start) / length[:, None]
    diff = mid[None] - mid[:, None]
    along = np.sum(diff * tangent[None], axis=2)
    away = np.abs(diff[..., 0] * tangent[None, :, 1]
                  - diff[..., 1] * tangent[None, :, 0])

    def primitive(z):
        return (0.5 * z * np.log(z**2 + away**2) - z
                + away * np.arctan2(z, away))

    log_part = primitive(along + length / 2) - primitive(along - length / 2)
    c = np.pi / (2 * height)
    sh2 = np.sinh(c * diff[..., 0])**2
    image = sh2 + np.sin(c * (mid[None, :, 1] + mid[:, None, 1]))**2
    direct = sh2 + np.sin(c * diff[..., 1])**2
    r2 = np.sum(diff**2, axis=2)
    np.fill_diagonal(direct, c**2)
    np.fill_diagonal(r2, 1.0)
    matrix = 0.5 * np.log(image * r2 / direct) * length - log_part
    volts = np.zeros(len(mid))
    volts[8 * n:12 * n] = 1.0
    density = 2 * np.pi * k * EPS * np.linalg.solve(matrix, volts)
    return (density * length).reshape(5, 4 * n).sum(axis=1)


def wire_cap(dims, k, n=24):
    return boundary_charges(dims, k, n)[2]


# ---- uniform shrink, homogeneous dielectric
base = np.array([20.0, 20.0, 40.0, 40.0])
names = ("width", "gap", "thickness", "plane distance")
k_low = 2.7
print("w, s, t, h (nm):", *base, "; k =", k_low)
c_grid = refined_cap(base, k_low)
c_grid_half = refined_cap(base / 2, k_low)
c_base = wire_cap(base, k_low)
c_70 = wire_cap(0.7 * base, k_low, 20)
c_half = wire_cap(base / 2, k_low, 28)
print(f"C' field grid, full size: {c_grid:.1f} aF/um")
print(f"C' field grid, half size: {c_grid_half:.1f} aF/um")
print(f"C' boundary charge, full size: {c_base:.1f} aF/um")
print(f"C' boundary charge, 0.7 size: {c_70:.1f} aF/um")
print(f"C' boundary charge, half size: {c_half:.1f} aF/um")
# tolerance covers the discretization error at sharp metal corners
for value in (c_grid_half, c_base, c_70, c_half):
    assert abs(value / c_grid - 1) < 0.004

charge = boundary_charges(base, k_low)
to_neighbours = -(charge[1] + charge[3])
to_planes = charge.sum()
w, s, t, h = base
plates = 2 * k_low * EPS * (t / s + w / h)
print(f"part to two nearest neighbours: {to_neighbours:.1f} aF/um")
print(f"part to two planes: {to_planes:.1f} aF/um")
print(f"crude parallel-plate sum: {plates:.1f} aF/um")
assert to_neighbours > to_planes > 0 and plates < c_base

# ---- each dimension separately
logs = []
for q, name in enumerate(names):
    one = base.copy()
    one[q] /= 2
    changed = wire_cap(one, k_low)
    up, down = base.copy(), base.copy()
    up[q] *= np.exp(0.02)
    down[q] *= np.exp(-0.02)
    logs.append(np.log(wire_cap(up, k_low) / wire_cap(down, k_low)) / 0.04)
    print(f"halve {name} only: C' = {changed:.1f} aF/um, "
          f"log sensitivity {logs[-1]:+.3f}")
    assert (changed < c_base) == (name in ("width", "thickness"))
print(f"sum of log sensitivities: {abs(sum(logs)):.4f}")
assert abs(sum(logs)) < 2e-3 and max(np.abs(logs)) > 0.1
narrow = np.array([14.0, 26.0, 40.0, 40.0])
c_narrow = wire_cap(narrow, k_low)
print(f"w = {narrow[0]:.0f}, s = {narrow[1]:.0f} nm, same pitch: "
      f"C' = {c_narrow:.1f} aF/um")
assert c_narrow < 0.95 * c_base

# ---- length law and wire ends from three-dimensional fields
step3 = 5.0
flat_cells, flat_volts = section_grid(base, step3, k_low)
c_flat = 2 * EPS * field_integral(flat_cells, flat_volts, step3)
lengths, caps = np.array([120.0, 200.0]), []
for full in lengths:
    n_wire, n_z = round(full / 2 / step3), round((full / 2 + 80) / step3)
    volts3 = np.repeat(flat_volts[:, :, None], n_z + 1, axis=2)
    beyond = volts3[:, :, n_wire + 1:]
    beyond[beyond == 1.0] = np.nan
    cells3 = np.repeat(flat_cells[:, :, None], n_z, axis=2)
    caps.append(4 * EPS * field_integral(cells3, volts3, step3) / 1000)
slope = (caps[1] - caps[0]) / (lengths[1] - lengths[0]) * 1000
end_nm = (caps[1] * 1000 / c_flat - lengths[1]) / 2
print(f"3D wires of {lengths[0]:.0f} and {lengths[1]:.0f} nm: "
      f"{caps[0]:.2f} and {caps[1]:.2f} aF")
print(f"3D slope: {slope:.1f}; 2D value on same coarse mesh: "
      f"{c_flat:.1f} aF/um")
print(f"end correction per end, same coarse mesh: {end_nm:.1f} nm")
assert abs(slope / c_flat - 1) < 0.005 and 0 < end_nm < h
long_um, short_um = 50.0, 25.0
print(f"total C, {long_um:.0f} um, full section: "
      f"{c_base * long_um / 1000:.2f} fF")
print(f"total C, {long_um:.0f} um, half section: "
      f"{c_half * long_um / 1000:.2f} fF")
print(f"total C, {short_um:.0f} um, half section: "
      f"{c_half * short_um / 1000:.2f} fF")
print(f"ends add to {short_um:.0f} um wire, half section: "
      f"{100 * end_nm / (short_um * 1000):.3f} %")

# ---- dielectric cap that does or does not shrink
cap_nm, cap_k = 5.0, 5.0
c_cap = refined_cap(base, k_low, cap_nm, cap_k)
c_cap_scaled = refined_cap(base / 2, k_low, cap_nm / 2, cap_k)
c_cap_fixed = refined_cap(base / 2, k_low, cap_nm, cap_k)
print(f"cap {cap_nm:.0f} nm, k = {cap_k:.0f}, full size: {c_cap:.1f} aF/um")
print(f"half size, cap halved too: {c_cap_scaled:.1f} aF/um")
print(f"half size, cap still {cap_nm:.0f} nm: {c_cap_fixed:.1f} aF/um")
print(f"rise from unshrunk cap: {100 * (c_cap_fixed / c_cap - 1):.1f} %")
assert abs(c_cap_scaled / c_cap - 1) < 0.004
assert c_cap_fixed > 1.01 * c_cap

# ---- field penetration into the metal (free-electron estimate; electron
# spill-out, left out here, acts the other way and can outweigh it)
density_e = 8.5e28
fermi = const.hbar**2 * (3 * np.pi**2 * density_e)**(2 / 3) / (2 * const.m_e)
screen = np.sqrt(2 * const.epsilon_0 * fermi
                 / (3 * density_e * const.e**2)) * 1e9
print(f"electron density (rough, copper): {density_e:.1e} m^-3")
print(f"Thomas-Fermi screening length: {screen:.3f} nm")


def screened_gap(gap):
    """Capacitance per area over eps0 (1/nm), half of a symmetric gap."""
    m = 2000
    dx = gap / 2 / m
    total = m + int(20 * screen / dx)
    edge = np.where(np.arange(total) < m, k_low, 1.0) / dx
    mass = np.where(np.arange(1, total + 1) > m, dx, 0.0)
    mass[m - 1] = mass[-1] = dx / 2
    mass /= screen**2
    band = np.zeros((3, total))
    band[1] = edge + np.append(edge[1:], 0) + mass
    band[0, 1:] = band[2, :-1] = -edge[1:]
    phi = solve_banded((1, 1), band, 0.5 * mass)
    return edge[0] * phi[0]


rough_nm, supply, limit = 1.0, 0.7, 5.0
print(f"slowly varying gap roughness {rough_nm:.0f} nm rms; voltage {supply} V; "
      f"rough breakdown scale {limit:.0f} MV/cm")
nodes, weights = np.polynomial.hermite.hermgauss(6)
for gap in (s, s / 2):
    numeric = screened_gap(gap)
    assert abs(numeric * (gap + 2 * k_low * screen) / k_low - 1) < 5e-4
    loss = 100 * (1 - numeric * gap / k_low)
    mean = np.sum(weights * gap / (gap + np.sqrt(2) * rough_nm * nodes))
    gain = mean / np.sqrt(np.pi) - 1
    assert abs(gain / (rough_nm / gap)**2 - 1) < 0.05
    print(f"gap {gap:.0f} nm: penetration -{loss:.1f} %, roughness "
          f"+{100 * gain:.2f} %, mean field {10 * supply / gap:.2f} MV/cm")
    assert 10 * supply / gap < limit
freq = 50e9
wave_mm = const.c / np.sqrt(k_low) / freq * 1e3
print(f"wavelength at {freq / 1e9:.0f} GHz: {wave_mm:.2f} mm; "
      f"section height: {2 * h + t:.0f} nm")
assert wave_mm * 1e6 > 1000 * (2 * h + t)
print("success")
```

Printed output:

```
w, s, t, h (nm): 20.0 20.0 40.0 40.0 ; k = 2.7
C' field grid, full size: 170.3 aF/um
C' field grid, half size: 170.3 aF/um
C' boundary charge, full size: 170.3 aF/um
C' boundary charge, 0.7 size: 170.3 aF/um
C' boundary charge, half size: 170.3 aF/um
part to two nearest neighbours: 122.9 aF/um
part to two planes: 45.9 aF/um
crude parallel-plate sum: 119.5 aF/um
halve width only: C' = 155.5 aF/um, log sensitivity +0.160
halve gap only: C' = 274.8 aF/um, log sensitivity -0.608
halve thickness only: C' = 122.4 aF/um, log sensitivity +0.562
halve plane distance only: C' = 194.2 aF/um, log sensitivity -0.114
sum of log sensitivities: 0.0000
w = 14, s = 26 nm, same pitch: C' = 138.5 aF/um
3D wires of 120 and 200 nm: 26.29 and 40.30 aF
3D slope: 175.1; 2D value on same coarse mesh: 175.1 aF/um
end correction per end, same coarse mesh: 15.1 nm
total C, 50 um, full section: 8.51 fF
total C, 50 um, half section: 8.51 fF
total C, 25 um, half section: 4.26 fF
ends add to 25 um wire, half section: 0.060 %
cap 5 nm, k = 5, full size: 181.6 aF/um
half size, cap halved too: 181.6 aF/um
half size, cap still 5 nm: 188.0 aF/um
rise from unshrunk cap: 3.5 %
electron density (rough, copper): 8.5e+28 m^-3
Thomas-Fermi screening length: 0.055 nm
slowly varying gap roughness 1 nm rms; voltage 0.7 V; rough breakdown scale 5 MV/cm
gap 20 nm: penetration -1.5 %, roughness +0.25 %, mean field 0.35 MV/cm
gap 10 nm: penetration -2.9 %, roughness +1.03 %, mean field 0.70 MV/cm
wavelength at 50 GHz: 3.65 mm; section height: 120 nm
success
```
